# Strain shift of the conduction edge in InGaAs on GaAs: test program

```python
# Result under test: strain shift of the Gamma conduction edge of a coherent
# In(x)Ga(1-x)As layer on (001) GaAs,
#   shift = a_c*(2*e_par + e_zz) = 2*a_c*e_par*(1 - C12/C11)
# e_par: in-plane strain (tension positive); e_zz: strain along [001];
# C11, C12, C44: cubic stiffnesses; a_c: hydrostatic deformation potential,
# energy change of the edge per unit relative volume change.
# Material values are rough typical ones near 300 K.
import numpy as np
from scipy.constants import hbar, m_e, e as q_e
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize

x = 0.2
gaas = dict(a=0.56533, C11=122.0, C12=57.0, C44=60.0, ac=-7.2, alpha=5.7e-6)
inas = dict(a=0.60583, C11=83.0, C12=45.0, C44=40.0, ac=-5.1, alpha=4.5e-6)
alloy = {k: x * inas[k] + (1 - x) * gaas[k] for k in gaas}


def closed_shift(a_plane, a_free, c11, c12, ac):
    strain = (a_plane - a_free) / a_free
    return 2 * ac * strain * (1 - c12 / c11)


e_par = (gaas["a"] - alloy["a"]) / alloy["a"]
e_zz = -2 * alloy["C12"] / alloy["C11"] * e_par
trace = 2 * e_par + e_zz
shift = closed_shift(gaas["a"], alloy["a"], alloy["C11"], alloy["C12"],
                     alloy["ac"])

# Elastic test: minimize the energy of the full fourth-rank cubic tensor
# over every strain component that the substrate leaves free.
stiff = np.zeros((3, 3, 3, 3))
for i in range(3):
    for j in range(3):
        if i == j:
            stiff[i, i, i, i] = alloy["C11"]
        else:
            stiff[i, i, j, j] = alloy["C12"]
            stiff[i, j, i, j] = stiff[i, j, j, i] = alloy["C44"]


def elastic_energy(free_percent):
    zz, xz, yz = free_percent
    p = 100 * e_par
    s = np.array([[p, 0, xz], [0, p, yz], [xz, yz, zz]])
    return 0.5 * np.einsum("ij,ijkl,kl", s, stiff, s)


best = minimize(elastic_energy, [0.3, 0.2, -0.1], method="BFGS")
zz_min, xz_min, yz_min = best.x / 100
assert abs(zz_min - e_zz) < 1e-6
assert max(abs(xz_min), abs(yz_min)) < 1e-6
shift_numeric = alloy["ac"] * (2 * e_par + zz_min)
assert abs(shift_numeric - shift) < 1e-5

# Volume test: the trace is the first-order part of the true volume change.
def volume_change(scale):
    return (1 + scale * e_par) ** 2 * (1 + scale * e_zz) - 1


assert abs(volume_change(1e-4) / 1e-4 - trace) < 1e-6

# Symmetry test: sp3 bond model at Gamma with round model parameters (eV).
# Hoppings fall as 1/(bond length)^2; bond vectors follow the strain.
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 3**0.5
onsite = np.diag([-11.5, -5.5, -5.5, -5.5, -19.0, -9.0, -9.0, -9.0])
v_ss, v_sp, v_pps, v_ppp = -1.7, 1.8, 2.8, -0.8


def gamma_states(strain):
    hop = np.zeros((4, 4))
    for r in bonds @ (np.eye(3) + strain):
        length = np.linalg.norm(r)
        u = r / length
        block = np.zeros((4, 4))
        block[0, 0] = v_ss
        block[0, 1:] = v_sp * u
        block[1:, 0] = -v_sp * u
        block[1:, 1:] = v_ppp * np.eye(3) + (v_pps - v_ppp) * np.outer(u, u)
        hop += block / length**2
    h = onsite.copy()
    h[:4, 4:] = hop
    h[4:, :4] = hop.T
    return np.linalg.eigh(h)


levels0, vectors0 = gamma_states(np.zeros((3, 3)))
COND = 4  # four filled bands lie below the conduction level
s_weight = vectors0[0, COND] ** 2 + vectors0[4, COND] ** 2
assert s_weight > 1 - 1e-10
assert levels0[COND] - levels0[COND - 1] > 0.5


def cond_shift(strain):
    return gamma_states(strain)[0][COND] - levels0[COND]


def valence_split(strain):
    lev = gamma_states(strain)[0]
    return lev[3] - lev[1]


traceless = np.diag([-1.0, -1.0, 2.0])
t = 1e-3
cond_ratio = cond_shift(2 * t * traceless) / cond_shift(t * traceless)
val_ratio = valence_split(2 * t * traceless) / valence_split(t * traceless)
assert abs(cond_ratio - 4) < 0.05   # second order in strain
assert abs(val_ratio - 2) < 0.05    # first order in strain

step = 1e-5
a_model = (cond_shift(step * np.eye(3)) - cond_shift(-step * np.eye(3))) \
    / (6 * step)
layer_strain = np.diag([e_par, e_par, e_zz])
small = 1e-3
ratio_small = cond_shift(small * layer_strain) / (a_model * small * trace)
assert abs(ratio_small - 1) < 1e-3
ratio_full = cond_shift(layer_strain) / (a_model * trace)

# Sizes of what the simple result leaves out.
d_ac = abs(trace) * 1.0
d_stiff = closed_shift(gaas["a"], alloy["a"], gaas["C11"], gaas["C12"],
                       alloy["ac"]) - shift
d_log = alloy["ac"] * np.log(1 + volume_change(1.0)) - shift
d_model = (ratio_full - 1) * shift
a_relaxed = gaas["a"] + 0.1 * (alloy["a"] - gaas["a"])
d_relax = closed_shift(a_relaxed, alloy["a"], alloy["C11"], alloy["C12"],
                       alloy["ac"]) - shift
cool = 77.0 - 300.0
d_cool = closed_shift(gaas["a"] * (1 + gaas["alpha"] * cool),
                      alloy["a"] * (1 + alloy["alpha"] * cool),
                      alloy["C11"], alloy["C12"], alloy["ac"]) - shift

# Hard-wall confinement: formula against a finite-difference Hamiltonian.
width, mass = 10e-9, 0.06 * m_e
confine = (hbar * np.pi / width) ** 2 / (2 * mass) / q_e
n = 400
dz = width / (n + 1)
kin = hbar**2 / (2 * mass * dz**2) / q_e
ground = eigh_tridiagonal(np.full(n, 2 * kin), np.full(n - 1, -kin),
                          select="i", select_range=(0, 0))[0][0]
assert abs(ground / confine - 1) < 1e-4

assert e_par < 0 < e_zz and trace < 0
assert 0.095 < shift < 0.105

print(f"In fraction x: {x:.1f}")
for name, mat in (("GaAs", gaas), ("InAs", inas), ("alloy", alloy)):
    print(f"{name}: lattice constant {mat['a']:.5f} nm, a_c {mat['ac']:.2f} eV")
    print(f"{name}: C11 {mat['C11']:.1f} GPa, C12 {mat['C12']:.1f} GPa")
print(f"alloy C12/C11: {alloy['C12'] / alloy['C11']:.4f}")
print(f"in-plane strain: {100 * e_par:.3f} %")
print(f"strain along [001], formula: {100 * e_zz:.3f} %")
print(f"strain along [001], energy minimum: {100 * zz_min:.3f} %")
print(f"strain trace: {100 * trace:.3f} %")
print(f"full relative volume change: {100 * volume_change(1.0):.3f} %")
print(f"conduction-edge shift: {shift:+.4f} eV = {shift * q_e:+.3e} J")
print(f"shift from energy minimum: {shift_numeric:+.4f} eV")
print(f"wrong shift with trace 2*e_par: {2 * alloy['ac'] * e_par:+.3f} eV")
print(f"wrong shift with trace 3*e_par: {3 * alloy['ac'] * e_par:+.3f} eV")
print(f"sp3 model: s weight of conduction level {s_weight:.4f}")
print(f"sp3 model: hydrostatic coefficient {a_model:.2f} eV")
print("sp3 model, traceless strain doubled from t = 0.001 to 0.002:")
print(f"  conduction shift grows by factor {cond_ratio:.3f}")
print(f"  valence splitting grows by factor {val_ratio:.3f}")
print(f"sp3 model: full shift / linear shift {ratio_full:.4f}")
print("Changes of the edge shift:")
print(f"  a_c uncertain by 1 eV: +/- {1e3 * d_ac:.1f} meV")
print(f"  GaAs stiffnesses for the alloy: {1e3 * d_stiff:+.1f} meV")
print(f"  logarithm of volume ratio: {1e3 * d_log:+.1f} meV")
print(f"  sp3 nonlinearity, scaled: {1e3 * d_model:+.1f} meV")
print(f"  10 % of misfit relaxed: {1e3 * d_relax:+.1f} meV")
print(f"  expansion coefficient GaAs: {gaas['alpha']:.1e} 1/K")
print(f"  expansion coefficient InAs: {inas['alpha']:.1e} 1/K")
print(f"  cooling from 300 K to 77 K: {1e3 * d_cool:+.2f} meV")
print(f"Layer width {width * 1e9:.0f} nm, mass {mass / m_e:.2f} m_e:")
print(f"  hard-wall confinement energy: {1e3 * confine:.1f} meV")
print("all tests passed")
```

It prints:

```
In fraction x: 0.2
GaAs: lattice constant 0.56533 nm, a_c -7.20 eV
GaAs: C11 122.0 GPa, C12 57.0 GPa
InAs: lattice constant 0.60583 nm, a_c -5.10 eV
InAs: C11 83.0 GPa, C12 45.0 GPa
alloy: lattice constant 0.57343 nm, a_c -6.78 eV
alloy: C11 114.2 GPa, C12 54.6 GPa
alloy C12/C11: 0.4781
in-plane strain: -1.413 %
strain along [001], formula: 1.351 %
strain along [001], energy minimum: 1.351 %
strain trace: -1.474 %
full relative volume change: -1.492 %
conduction-edge shift: +0.1000 eV = +1.602e-20 J
shift from energy minimum: +0.1000 eV
wrong shift with trace 2*e_par: +0.192 eV
wrong shift with trace 3*e_par: +0.287 eV
sp3 model: s weight of conduction level 1.0000
sp3 model: hydrostatic coefficient -3.97 eV
sp3 model, traceless strain doubled from t = 0.001 to 0.002:
  conduction shift grows by factor 4.000
  valence splitting grows by factor 2.004
sp3 model: full shift / linear shift 0.9909
Changes of the edge shift:
  a_c uncertain by 1 eV: +/- 14.7 meV
  GaAs stiffnesses for the alloy: +2.1 meV
  logarithm of volume ratio: +2.0 meV
  sp3 nonlinearity, scaled: -0.9 meV
  10 % of misfit relaxed: -10.0 meV
  expansion coefficient GaAs: 5.7e-06 1/K
  expansion coefficient InAs: 4.5e-06 1/K
  cooling from 300 K to 77 K: +0.37 meV
Layer width 10 nm, mass 0.06 m_e:
  hard-wall confinement energy: 62.7 meV
all tests passed
```
